## Definitions and conventions

A Kohn–Sham program with a Gaussian basis evaluates most of the energy with analytic integrals over Gaussian functions. The semilocal exchange-correlation part is summed on a grid:

$$E=E_{\rm an}+Q,\qquad Q=\sum_A\sum_i v_i\sum_g w_g\,F_A(\mathbf R_A+r_i\mathbf n_g).$$

Here $A$ labels the nuclei at $\mathbf R_A$, and $r_i$ are the radii of the shells around each nucleus. The unit vectors $\mathbf n_g$ and weights $w_g$ form a Lebedev rule, with $\sum_g w_g=1$. The radial weight $v_i$ contains the factor $4\pi r_i^2$. The function $F_A$ is the exchange-correlation energy density times the share of space given to atom $A$; that share depends on distances to the nuclei alone.

A rule of degree $L$ integrates every spherical harmonic $Y_{lm}$ with $l\le L$ exactly. A pruned grid uses smaller rules on some shells. The vectors $\mathbf n_g$ are taken as fixed in the laboratory, and a rotation $R$ turns the molecule. Wavenumbers $\tilde\nu$ are in cm⁻¹, and the temperature is 298.15 K.

## The belief and its appeal

The belief is that a DFT energy does not depend on how the molecule is oriented, so that frequencies and free energies do not either.

For the functional itself this is true. Without an external field, no direction in space is preferred. The density turns with the molecule, and the energy density is a scalar built from the density, its gradient and the kinetic-energy density. The analytic part keeps the invariance, because each Gaussian shell contains all its components and is closed under rotation. For acetaldehyde in the 6-31G basis, a turn of 60° changes the computed Hartree–Fock energy by less than $10^{-12}$ hartree.

The grid also respects some motions. It moves with the nuclei, so a translation changes nothing. A 90° turn about a laboratory axis permutes the points of each Lebedev shell, so that changes nothing either. A general rotation, however, brings the density to new positions relative to the points.

## What a rotation does to the sum

Take a fixed density that turns with the molecule. A scalar function turned by $R$ has at $\mathbf n$ the value that the original had at $R^{-1}\mathbf n$. On one shell the angular sum is therefore

$$Q_s(R)=\sum_g w_gF(R^{-1}\mathbf n_g).$$

Turning the molecule under a fixed grid is thus the same as turning the atomic grids backwards around a fixed molecule.

Expand $F(\mathbf n)=\sum_{lm}a_{lm}Y_{lm}(\mathbf n)$. Rotation mixes harmonics of equal $l$:

$$Y_{lm}(R^{-1}\mathbf n)=\sum_{m'}D^l_{m'm}(R)Y_{lm'}(\mathbf n).$$

With $q_{lm}=\sum_gw_gY_{lm}(\mathbf n_g)$, this gives

$$Q_s(R)=\sum_{l,m,m'}a_{lm}D^l_{m'm}(R)q_{lm'}.$$

Averaged over all rotations, every $D^l$ with $l\ge1$ vanishes. Only $l=0$ remains, with $q_{00}=1/\sqrt{4\pi}$, so the mean is $a_{00}/\sqrt{4\pi}$. This is the exact angular average of $F$. For a fixed density, the angular error therefore has zero mean over orientations.

The spread does not vanish. Rotation matrices are orthogonal: the average of $D^{l*}_{m'm}D^{j}_{k'k}$ is $\delta_{lj}\delta_{m'k'}\delta_{mk}/(2l+1)$. Squaring the deviation and averaging gives

$$\mathrm{Var}\,Q_s=\sum_{l\ge1}\frac{A_l}{2l+1}\sum_m|q_{lm}|^2,\qquad A_l=\sum_m|a_{lm}|^2.$$

The addition theorem, $\sum_mY_{lm}^*(\mathbf n)Y_{lm}(\mathbf n')=\frac{2l+1}{4\pi}P_l(\mathbf n\cdot\mathbf n')$, turns the last sum into

$$\sum_m|q_{lm}|^2=\frac{2l+1}{4\pi}S_l,\qquad S_l=\sum_{gh}w_gw_hP_l(\mathbf n_g\cdot\mathbf n_h).$$

The factors $2l+1$ cancel:

$$\mathrm{Var}\,Q_s=\frac1{4\pi}\sum_{l\ge1}A_lS_l.$$

For $1\le l\le L$ the rule is exact, so $q_{lm}=0$ and $S_l=0$. Invariance is broken by the components of $F$ beyond $L$. Evaluating $S_l$ for the rules with 50, 110, 194 and 302 points gives the first nonzero value at $l=12$, 18, 24 and 30. Neighbouring atoms and bonds put such components into $F$. If $F$ had none of them on any shell, the sum would be invariant at any orientation.

A function with a known expansion shows the size of the effect. Let $F(\mathbf n)=e^{\kappa\mathbf u\cdot\mathbf n}$, where $\mathbf u$ is a unit vector. Its expansion is $\sum_l(2l+1)i_l(\kappa)P_l(\mathbf u\cdot\mathbf n)$, with $i_l$ the modified spherical Bessel function. The addition theorem gives $a_{lm}=4\pi i_lY_{lm}^*(\mathbf u)$, and hence $A_l=4\pi(2l+1)i_l^2$. For $\kappa=8$ and the 50-point rule, the root-mean-square deviation over orientations is 0.0543 on an exact mean of 186.31, or about 0.03%.

The radial sum plays a different part, since its nodes depend on distance alone. With 12 radial shells instead of 30, 302 angular points on each and the density held fixed, the energy of acetaldehyde changes by $-0.0895$ hartree. Yet two orientations 40° apart differ by only $5.3\times10^{-5}$ hartree on the 12-shell grid. A result can be nearly invariant and still be poor.

## Why a small energy error becomes a large curvature error

Suppose a fixed pattern $F$ is turned by an angle $\varphi$ about the $z$ axis. Each component then acquires a phase:

$$Q_s(\varphi)=\sum_{lm}a_{lm}q_{lm}e^{-im\varphi},\qquad
\frac{d^2Q_s}{d\varphi^2}=-\sum_{lm}m^2a_{lm}q_{lm}e^{-im\varphi}.$$

Since $|m|$ can reach $l$, a component with $l=24$ can be multiplied by as much as $24^2=576$. In a torsion the pattern also deforms, so this is not a formula for the whole error. It does show why a faint ripple in the energy can have a considerable second derivative.

Let $\phi$ be a torsional angle, $k=d^2E/d\phi^2$ its curvature and $I$ its reduced moment of inertia. In the harmonic approximation

$$\tilde\nu=\frac1{2\pi c}\sqrt{\frac kI}.$$

At fixed $I$, $\ln\tilde\nu=\frac12\ln k+\text{constant}$. Differentiation gives, for a small error $\delta k$,

$$\delta\tilde\nu=\tilde\nu\,\frac{\delta k}{2k}.$$

Because $\tilde\nu\propto\sqrt k$, the shift for a given $\delta k$ falls as $1/\sqrt k$. At equal $\delta k$ and $I$, soft modes are hit hardest. If $\delta k$ is negative and larger in size than $k$, the computed frequency is imaginary and has no harmonic free energy.

For a real frequency, set $x=hc\tilde\nu/k_BT$. The levels lie at $(n+\frac12)hc\tilde\nu$, and their geometric series gives

$$G_{\rm vib}=-k_BT\ln\sum_{n\ge0}e^{-(n+1/2)x}
=k_BT\left[\frac x2+\ln(1-e^{-x})\right].$$

The derivative of the bracket is $\frac12+e^{-x}/(1-e^{-x})=\frac12\coth(x/2)$. Since $x\propto\sqrt k$, we also have $dx/d\ln k=x/2$. Therefore

$$\frac{dG_{\rm vib}}{d\ln k}=\frac{k_BT\,x}{4}\coth\frac x2
\;\longrightarrow\;\frac{k_BT}{2}\quad(x\to0),$$

where the limit uses $\coth(x/2)\to2/x$. Per mole it is $RT/2=1.24$ kJ/mol; at 150 cm⁻¹ the full expression gives 1.29 kJ/mol. For a soft mode, the relative error of the curvature sets the free-energy error. It does not help that the mode has little energy.

## Acetaldehyde in four orientations

The example is the methyl torsion of acetaldehyde with M06-2X/6-31G. The heavy atoms, the aldehyde hydrogen and one methyl hydrogen lie in a plane, and the geometry uses round values:

- C–C is 1.50 Å, C=O 1.21 Å, the aldehyde C–H 1.11 Å and the methyl C–H bonds 1.09 Å.
- The C–C–O angle is 124°, the aldehyde C–C–H angle 116° and the methyl C–C–H angles 110°.
- One methyl hydrogen eclipses the oxygen.

The methyl group turns rigidly, and each displaced geometry is aligned with the first by a mass-weighted fit, which removes overall rotation. This gives $I=2.1875$ u Å². On a grid with fixed axes, the choice of alignment also affects the curvature. The curvature is the second difference

$$k=\frac{E(\delta)+E(-\delta)-2E(0)}{\delta^2},\qquad \delta=2^\circ=0.03491\ \text{rad}.$$

The odd terms of the Taylor expansion cancel in the numerator, leaving $k\delta^2$ plus terms of order $\delta^4$. This matters because a grid in a general orientation breaks the mirror symmetry that would otherwise make the slope vanish at $\phi=0$; in the starting orientation described next, the molecular plane is also a mirror plane of the grid and the symmetry survives. For a ripple $\cos m\phi$, the expansion $2(\cos m\delta-1)=-m^2\delta^2+m^4\delta^4/12-\dots$ shows that the $\delta^4$ term is a fraction $m^2\delta^2/12$ of the leading one, about 6% for $m=24$. The values of $k$ below are therefore second differences at this step, not exact curvatures.

At first the C–C bond lies along the laboratory $x$ axis and the heavy atoms in the $xy$ plane. The molecule is then turned by 0°, 20°, 40° and 60° about the direction $(1,2,3)$. All grids in the table have 30 radial shells per atom.

To compare many grids, the density at each torsional angle was held fixed at its self-consistent form on the unturned 194-point pruned grid. This is justified to first order. Write the energy functional on another grid as $E_0+\lambda W$, and its self-consistent density as $D_0+\lambda D_1+\dots$. The term linear in $D_1$ vanishes because $E_0$ is stationary at $D_0$. The energy is then $E_0[D_0]+\lambda W[D_0]+O(\lambda^2)$, so changing the density matters only at second order.

| Angular grid | Energy spread (μhartree) | $\tilde\nu$ range (cm⁻¹) | $G_{\rm vib}$ spread (kJ/mol) |
|---|---:|---:|---:|
| 110, pruned | 296 | 70–232 | 3.08 |
| 194, pruned | 36 | 118–191 | 1.26 |
| 194, unpruned | 38 | 116–191 | 1.29 |
| 302, unpruned | 23 | 153–168 | 0.24 |

The spreads are differences between the largest and smallest of four values, not bounds over all orientations. On the 194-point pruned grid the low end, 118 cm⁻¹, comes from the 0° orientation, in which the C–C bond and the molecular plane are aligned with the grid axes. The three turned orientations give 180, 172 and 191 cm⁻¹. They share one rotation axis, so their closeness does not show that general orientations agree this well.

The two extremes among these four orientations of the 194-point pruned grid were also computed self-consistently. At 0° the curvature is 0.004088 hartree/rad², and at 60° it is 0.010810 hartree/rad². Their ratio is 2.644, so the wavenumbers must differ by a factor $\sqrt{2.644}=1.626$:

$$117.6\ \text{cm}^{-1}\times1.626=191.2\ \text{cm}^{-1}.$$

The corresponding values of $G_{\rm vib}$ are $-1.371$ and $-0.112$ kJ/mol, a difference of 1.259 kJ/mol. The derivative gives nearly the same: $1.293\times\ln2.644=1.257$ kJ/mol. The electronic energy changes by only $-0.007$ kJ/mol, leaving a total shift of 1.25 kJ/mol, or 0.30 kcal/mol, from this one mode.

These two orientations would pass a comparison of single-point energies. The difference in curvature is $0.00672$ hartree/rad², and multiplying by $\delta^2=0.001218$ rad² gives $8.2\times10^{-6}$ hartree. A change of 8 μhartree in the combination of three energies is enough to move the frequency by 74 cm⁻¹.

A stiff mode responds much less to the same curvature error. Add to both curvatures 99 times the mean value from the 302-point grid, 0.007867 hartree/rad², and keep $I$ unchanged. The mode then lies near 1631 cm⁻¹, and the same curvature difference shifts it by 7 cm⁻¹.

## What the numbers say about pruning and remedies

On the 194-point grid, pruning is not the cause of the spread among these four orientations; the 110-point grid was computed only in pruned form. With 194 points as the largest rule, the pruned and unpruned grids give almost equal ranges, although pruning reduces the number of points with nonzero weight from about 40,700 to about 27,900. Pruning cannot raise the degree of a shell's rule, but it does harm only where the integrand $F$, which includes the atomic share, needs the degree that was removed. What reduces the frequency spread here is the step from 194 to 302 angular points.

A program may instead attach the grid axes to the molecule. If the molecule defines those axes uniquely, the result no longer depends on how the input was oriented, but the quadrature error remains. In a symmetric top such as ammonia, axes taken from the inertia tensor are not unique, and a dependence on the input can remain. The choice of axes also affects the frequency, because axes attached to the molecule are redefined at each displaced geometry. For acetaldehyde on the 194-point pruned grid, principal axes taken at each geometry give 321 cm⁻¹, well outside the 118–191 cm⁻¹ found with fixed axes in the four orientations. Nor must the error cancel in a reaction energy, because reactants and products present different densities to their grids.

A direct diagnosis is to repeat the frequency calculation after several unrelated general rotations, none of them a 90° turn about a grid axis. This works only if the grid axes stay fixed in the laboratory; a program that attaches them uniquely to the molecule passes the test whatever its error. Agreement of the energies alone is insufficient; the soft frequencies must agree as well. If they do not, a denser angular grid addresses the cause. Agreement between orientations still leaves open a common radial error.

The 302-point grid gives 163 cm⁻¹ from its mean curvature, but it still has a range of 15 cm⁻¹ and is not an exact reference. The example also leaves out basis-set error, geometry relaxation, coupling to other modes and anharmonicity. The last becomes essential when the torsional barrier is comparable with $k_BT$, where a harmonic free energy is doubtful even on a perfect grid. The statement that survives is narrower than the belief: the functional is rotationally invariant, while its sum on a finite grid with fixed axes is invariant under a general rotation only as far as the angular integration has converged.
